\section*{Crystal-field and spin-orbit parameters of ZnO from its valence splittings}

\section{Problem}

At the zone centre of wurtzite ZnO the valence-band top consists of three levels, each doubly degenerate. Counted downwards from the highest electron energy, their successive splittings are
\begin{equation}
a=4.9\ \text{meV},\qquad b=43.7\ \text{meV}.
\end{equation}
The highest level has symmetry $\Gamma_7$. One of the other two levels is also $\Gamma_7$, and the remaining one is $\Gamma_9$. Transitions from the highest level to the conduction band are much stronger for light polarized across the hexagonal axis $c$ than for light polarized along it.

Use the quasi-cubic model to find the crystal-field parameter $\Delta_{\rm cf}$ and the spin-orbit parameter $\Delta_{\rm so}$, with their signs. The model keeps three $p$-like orbitals with spin and neglects their coupling to other bands:
\begin{equation}
H=\Delta_{\rm cf}L_z^2+\frac{\Delta_{\rm so}}{3}\,\mathbf L\cdot\boldsymbol\sigma .
\label{H}
\end{equation}
Here $z$ lies along $c$, $\mathbf L$ is the angular momentum for $l=1$ in units of $\hbar$, and $\boldsymbol\sigma$ contains the Pauli matrices. All energies are electron energies in meV.

The signs have a definite meaning. Since $L_z^2$ equals 1 for $p_x,p_y$ and 0 for $p_z$, a positive $\Delta_{\rm cf}$ puts $p_x,p_y$ above $p_z$. The operator $\mathbf L\cdot\boldsymbol\sigma$ equals $1$ for $j=3/2$ and $-2$ for $j=1/2$, so without a crystal field the $j=3/2$ quartet lies $\Delta_{\rm so}$ above the $j=1/2$ doublet.

\section{A tempting solution that is wrong}

The Hamiltonian conserves $J_z=L_z+\sigma_z/2$. States with $|J_z|=3/2$ form $\Gamma_9$, and those with $|J_z|=1/2$ form the two $\Gamma_7$ levels. With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\end{equation}
The state $|1,\uparrow\rangle$ can be raised neither in $L_z$ nor in spin, so the last two terms vanish on it, and
\begin{equation}
E_9=\Delta_{\rm cf}+\frac{\Delta_{\rm so}}{3}.
\label{E9}
\end{equation}
For $J_z=1/2$ the basis is $|1,\downarrow\rangle$, $|0,\uparrow\rangle$. Because $L_-|1\rangle=\sqrt2\,|0\rangle$, the block is
\begin{equation}
H_7=\begin{pmatrix}
\Delta_{\rm cf}-\Delta_{\rm so}/3 & \sqrt2\,\Delta_{\rm so}/3\\
\sqrt2\,\Delta_{\rm so}/3 & 0
\end{pmatrix}.
\label{block}
\end{equation}
Time reversal gives the same energies for $J_z=-1/2$. Call the eigenvalues $E_+\ge E_-$ and define
\begin{equation}
x=E_9-E_+,\qquad y=E_9-E_- .
\label{xy}
\end{equation}
The trace $T=E_++E_-=\Delta_{\rm cf}-\Delta_{\rm so}/3$ gives
\begin{equation}
x+y=2E_9-T=\Delta_{\rm cf}+\Delta_{\rm so}.
\label{sum}
\end{equation}
The determinant is $E_+E_-=-2\Delta_{\rm so}^2/9$, and $E_9-T=2\Delta_{\rm so}/3$. Therefore
\begin{align}
xy&=E_9^2-E_9T+E_+E_-\nonumber\\
&=\frac{2\Delta_{\rm so}}3\left(\Delta_{\rm cf}+\frac{\Delta_{\rm so}}3\right)-\frac{2\Delta_{\rm so}^2}{9}
=\frac23\Delta_{\rm cf}\Delta_{\rm so}.
\label{product}
\end{align}
The sum and the product of the two parameters are now known, so both are roots of
\begin{equation}
t^2-(x+y)t+\frac32xy=0 .
\label{quadratic}
\end{equation}

Next, measure the lower levels from the top one: $x=a=4.9$ and $y=a+b=48.6$. The sum is $53.5$ and the product of the roots is $1.5(4.9)(48.6)=357.2$. The roots are $45.68$ and $7.82$. Taking the larger one as the crystal field gives $\Delta_{\rm cf}=45.7$ meV and $\Delta_{\rm so}=+7.8$ meV. Inserted in $H$, these values return separations of 4.9 and 43.7 meV, which seems to confirm them.

\section{Where the fault lies}

Equations (\ref{E9})--(\ref{quadratic}) are sound. The fault is in the numbers put into them. By definition (\ref{xy}), $x$ and $y$ are measured from $\Gamma_9$, not from the highest level. Setting $x=+4.9$ places $\Gamma_9$ above both $\Gamma_7$ levels, whereas the problem states that a $\Gamma_7$ level is highest. The check failed to expose this because it compared separations and ignored symmetry labels.

There is also a gap in the argument. Equations (\ref{sum}) and (\ref{product}) do not change when $\Delta_{\rm cf}$ and $\Delta_{\rm so}$ are exchanged, so the energies cannot say which root is which. Choosing the larger root as the crystal field needs a reason.

\section{Right solution}

\subsection{Placing the $\Gamma_9$ level}

With $\Gamma_7$ highest, $\Gamma_9$ may be in the middle or lowest. The model can decide between these. From (\ref{sum}) and (\ref{product}),
\begin{equation}
(\Delta_{\rm cf}-\Delta_{\rm so})^2=(x+y)^2-6xy ,
\label{disc}
\end{equation}
and real parameters require the right side not to be negative. If $\Gamma_9$ were lowest, $x$ and $y$ would both be negative. Let $r\ge1$ be the ratio of the larger to the smaller of $|x|,|y|$. Dividing (\ref{disc}) by $xy>0$ gives
\begin{equation}
r+\frac1r+2\ge6
\quad\Rightarrow\quad r^2-4r+1\ge0
\quad\Rightarrow\quad r\ge2+\sqrt3\approx3.73 .
\end{equation}
The data would give $r=48.6/43.7=1.11$, which is too small. Within this model $\Gamma_9$ must therefore be the middle level, and
\begin{equation}
x=-a=-4.9,\qquad y=b=43.7 .
\end{equation}
Now $xy<0$, so by (\ref{product}) the two parameters have opposite signs.

\subsection{Solving for the pair}

The sum is $x+y=38.8$ meV, and the product of the roots is $1.5(-4.9)(43.7)=-321.195\ \text{meV}^2$. Hence
\begin{align}
t&=\frac{38.8\pm\sqrt{38.8^2+4(321.195)}}2
=\frac{38.8\pm\sqrt{2790.22}}2\nonumber\\
&=\frac{38.8\pm52.823}{2}
=45.811\ \text{or}\ -7.011\ \text{meV}.
\end{align}

\subsection{Choosing which root is which}

The two assignments give equal level separations but different wave functions. Let $w$ be the weight of $|0,\uparrow\rangle$, the $p_z$ part, in the upper $\Gamma_7$ state. That state contains $|1,\downarrow\rangle$ with weight $1-w$. By orthogonality the lower state contains $|1,\downarrow\rangle$ with weight $w$. The first diagonal element of (\ref{block}) is the average of the eigenvalues with these weights:
\begin{equation}
\Delta_{\rm cf}-\frac{\Delta_{\rm so}}3=(1-w)E_++wE_- .
\end{equation}
Solve for $w$, using $E_+=E_9-x$, $E_+-E_-=y-x$, and the fact that the left side equals $E_9-2\Delta_{\rm so}/3$:
\begin{equation}
w=\frac{2\Delta_{\rm so}/3-x}{y-x}.
\label{w}
\end{equation}
The two candidates give
\begin{align}
\Delta_{\rm so}=-7.011:&\quad w=\frac{-4.674+4.9}{48.6}=0.0047,\\
\Delta_{\rm so}=45.811:&\quad w=\frac{30.541+4.9}{48.6}=0.729 .
\end{align}

For an $s$-like conduction band, light polarized along $z$ couples to $p_z$, with relative strength $w$. Light polarized along $x$ couples to $p_x$. The orbital $|1\rangle=-(p_x+ip_y)/\sqrt2$ is half $p_x$, so this strength is $(1-w)/2$. The first candidate gives $0.005$ along $c$ and $0.498$ across it. The second gives $0.729$ along and $(1-0.7292)/2=0.135$ across. The stated polarization selects the first:
\begin{equation}
\boxed{\Delta_{\rm cf}\approx45.8\ \text{meV},\qquad
\Delta_{\rm so}\approx-7.0\ \text{meV}.}
\end{equation}

\subsection{Check with symmetry labels}

Equation (\ref{E9}) gives $E_9=45.811-2.337=43.474$ meV. The $\Gamma_7$ block has diagonal elements $48.148$ and $0$ and off-diagonal element $-3.305$ meV. Its eigenvalues are $48.374$ and $-0.226$ meV. The order is $\Gamma_7,\Gamma_9,\Gamma_7$, with separations $48.374-43.474=4.900$ and $43.474+0.226=43.700$ meV. This time both the energies and the labels agree with the data.

\section{Reading the result}

\subsection{Two limits}

When $|\Delta_{\rm so}|\ll\Delta_{\rm cf}$, the $p_x,p_y$ levels are far from $p_z$, and the off-diagonal element of (\ref{block}) matters little. The upper $\Gamma_7$ level then lies above $\Gamma_9$ by
\begin{equation}
a\approx\left(\Delta_{\rm cf}-\frac{\Delta_{\rm so}}3\right)-\left(\Delta_{\rm cf}+\frac{\Delta_{\rm so}}3\right)=-\frac23\Delta_{\rm so},
\end{equation}
so $\Delta_{\rm so}\approx-3a/2=-7.35$ meV, about 5\% larger in magnitude than the full solution. The difference comes from level repulsion: of the 4.9 meV, 4.674 meV is the direct term and 0.226 meV is the upward push from the $p_z$ level.

The opposite limit shows why energies alone leave the assignment open. With $\Delta_{\rm cf}=0$ and $\Delta_{\rm so}=D>0$, the $j=3/2$ quartet gives $x=0$, $y=D$. With $\Delta_{\rm so}=0$ and $\Delta_{\rm cf}=D$, the four $p_x,p_y$ states again give $x=0$, $y=D$. A cubic crystal with spin-orbit coupling and a uniaxial one without it thus show the same level pattern.

\subsection{Sensitivity to the data}

Put $x=-a$, $y=b$ in (\ref{quadratic}) and write $s=\Delta_{\rm so}$:
\begin{equation}
s^2-(b-a)s-\frac32ab=0 .
\end{equation}
Differentiation with respect to $a$ and $b$ gives
\begin{equation}
\frac{\partial s}{\partial a}=\frac{3b/2-s}{2s-b+a}=-1.374,\qquad
\frac{\partial s}{\partial b}=\frac{3a/2+s}{2s-b+a}=-0.0064 .
\end{equation}
Since $\Delta_{\rm cf}=b-a-s$, its derivatives are $-1+1.374=0.374$ and $1+0.0064=1.0064$. The small splitting thus fixes the spin-orbit parameter, and the large one mainly fixes the crystal field. An error of 1 meV in $a$ changes $\Delta_{\rm so}$ by about 1.4 meV, or 20\% of its magnitude.

\subsection{How a spin-orbit parameter can be negative}

A $p$ shell with the usual coupling $\zeta_p\mathbf L\cdot\mathbf S$, $\zeta_p>0$, has energies $\zeta_p/2$ and $-\zeta_p$, hence a positive splitting $3\zeta_p/2$. Admixture of zinc $3d$ orbitals can reverse the sign. For this subsection only, take $x,y,z$ along the cubic axes of the nearly tetrahedral surroundings, so that $c$ lies along a body diagonal. The product $\mathbf L\cdot\mathbf S$ has the same form in any axes, so this choice does not affect $\Delta_{\rm so}$. In these axes the orbitals $yz,zx,xy$ mix with $p_x,p_y,p_z$ respectively. Using $L_z=-i(x\partial_y-y\partial_x)$,
\begin{equation}
L_zx=iy,\quad L_zy=-ix;\qquad
L_z(yz)=-i(zx),\quad L_z(zx)=i(yz).
\end{equation}
The signs are opposite. Also, $L_zz=0$, while $L_z(xy)$ lies outside the set of three. Cyclic permutation gives the other components, so within this set $\mathbf L$ acts as minus the $p$-shell operator. For a hybrid with $d$ weight $q$, to first order in the spin-orbit coupling,
\begin{equation}
\Delta_{\rm so}=\frac32\left[(1-q)\zeta_p-q\zeta_d\right].
\end{equation}
There is no cross term, because each atom's spin-orbit operator acts within its own shell. With rough values $\zeta_p=20$ and $\zeta_d=130$ meV, the sign changes at $q=20/150=0.13$, and $-7.0$ meV requires $q=0.16$. Diagonalizing a $p$-$d$ model at this $q$, with the bare levels 5 eV apart and no crystal field, gives $-6.7$ meV once higher orders are kept. This shows that the mechanism suffices; it does not measure $q$ in ZnO.

\section{What the model leaves out}

\textbf{Unequal spin-orbit constants.} A wurtzite crystal allows different constants along and across $c$. Let them be $3\tau$ and $3\rho\tau$. The first diagonal element of (\ref{block}) is then $\Delta_{\rm cf}-\tau$, and the off-diagonal one is $\sqrt2\rho\tau$. With $S=x+y=\Delta_{\rm cf}+3\tau$ and $E_9=\Delta_{\rm cf}+\tau=S-2\tau$, the earlier steps give
\begin{equation}
xy=2\tau(S-2\tau)-2\rho^2\tau^2
\ \Rightarrow\
(4+2\rho^2)\tau^2-2S\tau+xy=0 .
\end{equation}
Two splittings cannot fix three parameters, so $\rho$ must be assumed. Because $xy<0$, one root is negative for each $\rho$, and it continues the solution chosen above. The constant along $c$ is $-7.3$ meV for $\rho=0.5$ and $-6.3$ meV for $\rho=2$, while $\Delta_{\rm cf}$ moves from 46.1 to 45.1 meV. Over this range the sign holds.

\textbf{Real crystals and films.} Splittings of this kind can be read from exciton lines, which lie below the band-to-band energies by the exciton binding energy. If the three excitons are bound differently, line splittings are not band splittings. A hydrogenic estimate with rough electron and hole masses of 0.28 and 0.59 free-electron masses and permittivity 8 gives a binding of 40 meV. This is below the rough 60 meV known for ZnO, so the estimate serves only to show the size of the effect. If the hole of the middle level is 10\% lighter and the other two are left alike, its exciton is bound by 1.4 meV less. The band splittings become 3.5 and 45.1 meV, and the parameters become $\Delta_{\rm cf}=46.7$ and $\Delta_{\rm so}=-5.1$ meV. In the same estimate a middle-level hole 30\% lighter would bring $\Delta_{\rm so}$ to zero. The two digits of $-7.0$ meV therefore describe the inversion of the given numbers, not the accuracy of a material constant. Electron-hole exchange is a second correction of this kind. If it raises the spin-singlet pair state by $X$, it mixes the two upper excitons seen across $c$, and their lines lie about $\sqrt{a^2+X^2}$ apart. For an illustrative $X=4$ meV a band splitting of 4.9 meV appears as 6.3 meV, and a line splitting of 4.9 meV at the same $\Delta_{\rm cf}$ requires $\Delta_{\rm so}\approx-4.1$ meV. If the splittings come from exciton lines, even the first digit depends on the binding energies and on the exchange.

Strain in a film acts differently. Take first a strain that keeps the hexagonal symmetry, as in a film grown along $c$ and strained equally in all in-plane directions. A strain of 0.1\% with a rough deformation potential of 3 eV shifts $\Delta_{\rm cf}$ by 3 meV. If $\Delta_{\rm so}$ is held fixed and the shift is upward, the splittings become 4.89 and 46.69 meV: the large one follows the strain and the small one hardly moves. This does not carry over to strain that differs between two directions across $c$, as in films with $c$ in the plane. Such strain separates $p_x$ from $p_y$ by some $\delta$, a term absent from (\ref{H}), and the small splitting grows to about $\sqrt{a^2+\delta^2}$: for $\delta=3$ meV it becomes 5.7 meV, while the large one drops only to 43.3 meV. Temperature matters for resolving the levels. The thermal energy is 0.36 meV at 4.2 K but 25.9 meV at 300 K, about five times the upper splitting, so a line broadened by that amount would hide it.

\textbf{The given ordering.} The negative sign of $\Delta_{\rm so}$ rests on two given facts: $\Gamma_7$ is highest, and its transitions are much stronger across $c$ than along it. If $\Gamma_9$ were highest, the same splittings would make both parameters positive, with the roots 45.7 and 7.8 meV found in the wrong solution; which root is which would again need separate evidence. The two separations cannot decide between these cases; that requires evidence about the symmetry of the levels. The polarization used here does not supply it, since a highest $\Gamma_9$ level would also couple to light across $c$, with strengths 0.500 across and 0 along.

\section*{Computed values}
\begin{verbatim}
Given upper splitting a: 4.9 meV
Given lower splitting b: 43.7 meV
x, y: -4.9, 43.7 meV
Sum cf+so: 38.8 meV
Product cf*so: -321.195 meV^2
Discriminant: 2790.22 meV^2
Root of discriminant: 52.823 meV
Crystal field cf: 45.811 meV
Spin-orbit so: -7.011 meV
Distinct numerical solutions: 2
Numerical solution 1 (cf, so): 45.811, -7.011 meV
Numerical solution 2 (cf, so): -7.011, 45.811 meV
Gamma9 energy: 43.474 meV
Upper Gamma7 energy: 48.374 meV
Lower Gamma7 energy: -0.226 meV
Gamma7 block, first diagonal: 48.148 meV
Gamma7 block, off-diagonal: -3.305 meV
Smallest allowed same-side ratio: 3.732
Ratio needed if Gamma9 lowest: 1.112
pz weight of top, chosen roots: 0.00465
pz weight of top, swapped roots: 0.729
pz weight of lower Gamma7, chosen roots: 0.99535
Strength across c, top Gamma7: 0.4977
Strength across c, Gamma9: 0.5000
Gamma9 topmost instead: cf 45.68, so 7.82 meV
d(cf)/da, d(so)/da: 0.374, -1.374
d(cf)/db, d(so)/db: 1.0064, -0.0064
Estimate so = -3a/2: -7.35 meV
SO ratio across/along 0.5: cf 46.06, so_along -7.26 meV
SO ratio across/along 1.0: cf 45.81, so_along -7.01 meV
SO ratio across/along 2.0: cf 45.06, so_along -6.26 meV
Rough zeta_p, zeta_d: 20, 130 meV
Model p-d energy distance: 5.0 eV
d weight where so vanishes: 0.133
d weight giving the found so: 0.164
Full p-d diagonalization, so: -6.67 meV
Rough m_e, m_h, permittivity: 0.28, 0.59, 8.0
Hydrogenic exciton binding: 40.4 meV
Binding loss, B hole 10% lighter: 1.39 meV
Corrected band splittings: 3.51, 45.09 meV
Corrected cf, so: 46.67, -5.08 meV
B-hole mass where so reaches zero: 0.413 m0
That mass relative to A hole: 0.70
Rough deformation potential: 3.0 eV
Strain: 0.1 %, cf shift: 3.0 meV
Strained splittings: 4.887, 46.687 meV
kT at 4.2 K: 0.36 meV
kT at 300 K: 25.9 meV
\end{verbatim}
